# Residual resistivity of plated copper from a two-temperature resistance ratio: a program that tests the result

```python
"""
Result under test: the Bloch-Gruneisen phonon resistivity
    rho_ph(T) = C (T/Theta)^5 J5(Theta/T),
    J5(x) = integral_0^x t^5 / ((exp(t)-1)(1-exp(-t))) dt,
and the residual resistivity rho0 of a copper deposit inferred from
r = R(295 K)/R(77 K):
    rho0 = (rho_ph(295) - r rho_ph(77)) / (r - 1).
Theta: effective transport Debye temperature; C: constant fixed by the
phonon resistivity of pure copper at 295 K. Resistivities: microohm cm.
Material parameters are rough typical values; r is a chosen reading.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, zeta

T_COLD, T_WARM = 77.0, 295.0
THETA = 320.0
RHO_WARM = 1.70
RATIO = 4.50
THICKNESS_NM = 1000.0


def j5(x):
    """Bloch-Gruneisen integral by quadrature of its definition."""
    def integrand(t):
        if t == 0.0:
            return 0.0
        return t**5 / (math.expm1(t) * (-math.expm1(-t)))
    return quad(integrand, 0.0, x, epsabs=1e-12, epsrel=1e-11)[0]


def phonon_rho(temp, theta=THETA, anchor=RHO_WARM):
    shape = (temp / theta)**5 * j5(theta / temp)
    shape_warm = (T_WARM / theta)**5 * j5(theta / T_WARM)
    return anchor * shape / shape_warm


def infer(ratio, warm, cold):
    return (warm - ratio * cold) / (ratio - 1.0)


# --- Momentum loss of a drifting Fermi sphere, without linearization ---
# Units: hbar = m = k_F = k_B = 1, so the Fermi energy is 1/2.
def drag_per_velocity(x_debye):
    fermi = 0.5
    q_debye = 2.0**(1.0 / 3.0)       # one conduction electron per atom
    theta = 0.00196                  # Debye energy, small beside fermi
    sound = theta / q_debye
    temp = theta / x_debye
    drift = 0.002 * sound
    nodes, weights = np.polynomial.legendre.leggauss(24)
    q_values = 0.5 * q_debye * (nodes + 1.0)
    q_weights = 0.5 * q_debye * weights
    mu_values, mu_weights = np.polynomial.legendre.leggauss(4)
    energy = np.linspace(fermi - theta - 30 * temp,
                         fermi + 30 * temp, 500)[:, None]
    step = energy[1, 0] - energy[0, 0]
    phi = (2 * np.pi * np.arange(12) / 12)[None, :]
    force = 0.0
    for q, wq in zip(q_values, q_weights):
        omega = sound * q
        bose = 1.0 / math.expm1(omega / temp)
        k_par = sound - q / 2        # from energy conservation
        k_perp = np.sqrt(2 * energy - k_par**2)
        for mu, wmu in zip(mu_values, mu_weights):
            k_dot_v = drift * (k_par * mu + k_perp
                               * math.sqrt(1 - mu**2) * np.cos(phi))
            low = (energy - k_dot_v - fermi) / temp
            high = low + (omega - q * drift * mu) / temp
            net = ((bose + 1) * expit(-high) * expit(low)
                   - bose * expit(-low) * expit(high))
            rate = step * net.sum() / phi.size
            # phonon states q^2, coupling q, phase space 1/q, momentum q mu
            force += wq * wmu * q**2 * q / q * q * mu * rate
    law = (2.0 / 3.0) * (temp / sound)**5 * j5(x_debye)
    return force / drift, law


x_cold, x_warm = THETA / T_COLD, THETA / T_WARM
drag_errors = []
for x_value in (x_cold, x_warm):
    direct, law = drag_per_velocity(x_value)
    drag_errors.append(abs(direct / law - 1))
assert max(drag_errors) < 1e-3       # finite drift and quadrature

# Energy integral of initial occupied and final empty states
for gap in (0.3, 2.0, 5.0):
    numeric = quad(lambda e: expit(-e) * expit(e + gap), -60, 60,
                   points=[-gap, 0.0], limit=200)[0]
    assert abs(numeric - gap * (1 + 1 / math.expm1(gap))) < 1e-7

# --- Two series for the integral, against quadrature ---
j_cold, j_warm = j5(x_cold), j5(x_warm)
warm_terms = [x_warm**4 / 4, -x_warm**6 / 72, x_warm**8 / 1920]
j_warm_series = sum(warm_terms)
assert abs(j_warm_series - j_warm) < x_warm**10 / 60480
j_infinity = 120 * zeta(5)
assert abs(j5(60.0) / j_infinity - 1) < 1e-8
cold_terms = [120 / k**5 * math.exp(-k * x_cold)
              * sum((k * x_cold)**m / math.factorial(m) for m in range(6))
              for k in (1, 2, 3)]
j_cold_series = j_infinity - sum(cold_terms)
assert abs(j_cold_series / j_cold - 1) < 1e-4

# --- Residual resistivity ---
rho_cold = phonon_rho(T_COLD)
prefactor = RHO_WARM / ((T_WARM / THETA)**5 * j_warm)
ratio_limit = RHO_WARM / rho_cold
assert 1 < RATIO < ratio_limit
rho0 = infer(RATIO, RHO_WARM, rho_cold)


def solve_residual(ratio_model, target=RATIO):
    return brentq(lambda r0: ratio_model(r0) - target, 0.005, 3.0,
                  xtol=1e-13)


def root_plain(target=RATIO, cold=rho_cold):
    return solve_residual(lambda r0: (r0 + RHO_WARM) / (r0 + cold), target)


assert abs(root_plain() - rho0) < 1e-9
slope_ratio = -(RHO_WARM - rho_cold) / (RATIO - 1)**2
slope_cold = -RATIO / (RATIO - 1)
h = 1e-4
fd_ratio = (root_plain(RATIO + h) - root_plain(RATIO - h)) / (2 * h)
fd_cold = (root_plain(cold=rho_cold + h)
           - root_plain(cold=rho_cold - h)) / (2 * h)
assert abs(fd_ratio / slope_ratio - 1) < 1e-5
assert abs(fd_cold / slope_cold - 1) < 1e-5

linear_cold = RHO_WARM * T_COLD / T_WARM
fifth_cold = prefactor * (T_COLD / THETA)**5 * j_infinity

# --- Input errors ---
shift_theta = [infer(RATIO, RHO_WARM, phonon_rho(T_COLD, th)) - rho0
               for th in (THETA - 10, THETA + 10)]
shift_bath = infer(RATIO, RHO_WARM, phonon_rho(T_COLD + 0.5)) - rho0
anchor_up = RHO_WARM + 0.02
shift_anchor = infer(RATIO, anchor_up,
                     phonon_rho(T_COLD, anchor=anchor_up)) - rho0
shift_ratio = infer(1.01 * RATIO, RHO_WARM, rho_cold) - rho0

# --- Diffuse surfaces of the film ---
lattice_nm = 0.361
density = 4 / (lattice_nm * 1e-9)**3
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
rho_path = const.hbar * k_fermi / (density * const.e**2) * 1e17
gl_x, gl_w = np.polynomial.legendre.leggauss(200)
u_grid, u_weight = 0.5 * (gl_x + 1), 0.5 * gl_w


def film_conductivity_ratio(kappa):
    inner = 1 - u_grid / kappa * (1 - np.exp(-kappa / u_grid))
    return 1.5 * np.sum(u_weight * (1 - u_grid**2) * inner)


def film_rho(bulk):
    kappa = THICKNESS_NM * bulk / rho_path
    return bulk / film_conductivity_ratio(kappa)


# Solve the transport equation across the film for each direction
kappa_test, total = 3.0, 0.0
few_x, few_w = np.polynomial.legendre.leggauss(16)
for u, w in zip(0.5 * (few_x + 1), 0.5 * few_w):
    solution = solve_ivp(
        lambda z, y: [(1 - y[0]) * kappa_test / u, y[0]],
        (0, 1), [0.0, 0.0], method="LSODA", rtol=1e-8, atol=1e-10)
    total += 1.5 * w * (1 - u**2) * solution.y[1, -1]
assert abs(total / film_conductivity_ratio(kappa_test) - 1) < 1e-4

bulk_residual = solve_residual(
    lambda b: film_rho(b + RHO_WARM) / film_rho(b + rho_cold))
film_residual = film_rho(bulk_residual)
surface_part = film_residual - bulk_residual
shift_surface = film_residual - rho0

# --- Two electron groups with unequal phonon scattering ---
ANISOTROPY = 0.3


def two_group_rho(phonon, residual):
    scale = phonon / (1 - ANISOTROPY**2)
    groups = [scale * (1 + s * ANISOTROPY) + residual for s in (-1, 1)]
    return 1 / (0.5 * sum(1 / g for g in groups))


scale_cold = rho_cold / (1 - ANISOTROPY**2)
excess_cold = two_group_rho(rho_cold, rho0) - rho_cold - rho0
excess_law = ANISOTROPY**2 * scale_cold * rho0 / (scale_cold + rho0)
assert abs(excess_cold - excess_law) < 1e-12
shift_groups = solve_residual(
    lambda r0: two_group_rho(RHO_WARM, r0)
    / two_group_rho(rho_cold, r0)) - rho0

# --- Isotropic elastic film held by silicon, stress-free at 295 K ---
# Dilation is relative to free copper at 77 K. Theta stays constant, so
# the effect of copper's free contraction on rho_ph is left out.
ALPHA_CU, ALPHA_SI = 14e-6, 1e-6     # rough means over 77 to 295 K
POISSON, YOUNG_GPA, GRUNEISEN = 0.34, 120.0, 2.0
cooling = T_WARM - T_COLD
mismatch = (ALPHA_CU - ALPHA_SI) * cooling
thin = ALPHA_CU * cooling + 2 * POISSON / (1 - POISSON) * mismatch
dilation = 2 * mismatch * (1 - 2 * POISSON) / (1 - POISSON)
stress_mpa = 1000 * YOUNG_GPA / (1 - POISSON) * mismatch


def log_theta_law(theta):
    return math.log(theta**-6 * j5(theta / T_COLD))


volume_slope = -GRUNEISEN * THETA * (log_theta_law(THETA + 0.1)
                                     - log_theta_law(THETA - 0.1)) / 0.2
strained_cold = rho_cold * (1 + volume_slope * dilation)
shift_stress = solve_residual(
    lambda r0: (r0 + RHO_WARM) * (1 - thin) / (r0 + strained_cold)) - rho0

U = "microohm cm"
print(f"Theta = {THETA:.0f} K; temperatures {T_COLD:.0f}, {T_WARM:.0f} K")
print(f"anchor rho_ph(295 K) = {RHO_WARM:.2f} {U}")
print(f"measured ratio r = {RATIO:.2f}")
print(f"x at 77 K = {x_cold:.4f}; x at 295 K = {x_warm:.4f}")
print("295 K series terms =", ", ".join(f"{t:.5f}" for t in warm_terms))
print(f"J5 at 295 K: series {j_warm_series:.5f}, quadrature {j_warm:.5f}")
print(f"120 zeta(5) = {j_infinity:.4f}")
print("77 K subtracted terms =", ", ".join(f"{t:.4f}" for t in cold_terms))
print(f"J5 at 77 K: series {j_cold_series:.4f}, quadrature {j_cold:.4f}")
print(f"(T/Theta)^5 at 77 K = {(T_COLD/THETA)**5:.6e}")
print(f"(T/Theta)^5 at 295 K = {(T_WARM/THETA)**5:.6f}")
print(f"largest drag-test relative error = {max(drag_errors):.1e}")
print(f"prefactor C = {prefactor:.4f} {U}")
print(f"rho_ph(77 K) = {rho_cold:.4f} {U}")
print(f"rho_ph(77 K)/rho_ph(295 K) = {rho_cold/RHO_WARM:.4f}")
print(f"upper limit of r = {ratio_limit:.3f}")
print(f"rho_ph(77 K) by linear law = {linear_cold:.4f} {U}")
print(f"rho_ph(77 K) by T^5 law = {fifth_cold:.4f} {U}")
print(f"rho0 by linear law = {infer(RATIO, RHO_WARM, linear_cold):.4f} {U}")
print(f"rho0 by T^5 law = {infer(RATIO, RHO_WARM, fifth_cold):.4f} {U}")
print(f"INFERRED rho0 = {rho0:.4f} {U} = {rho0*10:.3f} nanoohm m")
print(f"deposit rho(77 K) = {rho0+rho_cold:.4f} {U}")
print(f"deposit rho(295 K) = {rho0+RHO_WARM:.4f} {U}")
print(f"rho(295 K)/rho0 = {(rho0+RHO_WARM)/rho0:.3f}")
print(f"d rho0/dr = {slope_ratio:.4f} {U}")
print(f"d rho0/d rho_ph(77 K) = {slope_cold:.4f}")
print(f"shift, Theta -10 K = {shift_theta[0]:+.4f} {U}")
print(f"shift, Theta +10 K = {shift_theta[1]:+.4f} {U}")
print(f"shift, cold bath +0.5 K = {shift_bath:+.4f} {U}")
print(f"shift, anchor +0.02 {U} = {shift_anchor:+.4f} {U}")
print(f"shift, r +1 percent = {shift_ratio:+.4f} {U}")
print(f"film thickness = {THICKNESS_NM:.0f} nm")
print(f"copper lattice constant = {lattice_nm:.3f} nm")
print(f"rho times mean free path = {rho_path:.2f} {U} nm")
print(f"mean free path at 77 K = {rho_path/(rho0+rho_cold):.1f} nm")
print(f"surface part of film residual = {surface_part:.4f} {U}")
print(f"shift, diffuse surfaces = {shift_surface:+.4f} {U}")
print(f"two-group anisotropy a = {ANISOTROPY:.1f}")
print(f"two-group excess at 77 K = {excess_cold:.4f} {U}")
print(f"shift, two groups = {shift_groups:+.4f} {U}")
print(f"mean expansion Cu, Si = {ALPHA_CU*1e6:.0f}, "
      f"{ALPHA_SI*1e6:.0f} ppm/K")
print(f"Poisson ratio {POISSON:.2f}; Young modulus {YOUNG_GPA:.0f} GPa")
print(f"Gruneisen parameter = {GRUNEISEN:.1f}")
print(f"elastic mismatch strain = {100*mismatch:.3f} percent")
print(f"elastic film stress at 77 K = {stress_mpa:.0f} MPa")
print(f"thickness contraction = {100*thin:.3f} percent")
print(f"elastic volume dilation = {100*dilation:.3f} percent")
print(f"d ln rho_ph/d ln V at 77 K = {volume_slope:.2f}")
print(f"shift, film thinning and elastic dilation = {shift_stress:+.4f} {U}")
print("success")
```

It prints:

```
Theta = 320 K; temperatures 77, 295 K
anchor rho_ph(295 K) = 1.70 microohm cm
measured ratio r = 4.50
x at 77 K = 4.1558; x at 295 K = 1.0847
295 K series terms = 0.34614, -0.02263, 0.00100
J5 at 295 K: series 0.32451, quadrature 0.32448
120 zeta(5) = 124.4313
77 K subtracted terms = 91.2388, 0.6162, 0.0075
J5 at 77 K: series 32.5688, quadrature 32.5687
(T/Theta)^5 at 77 K = 8.066845e-04
(T/Theta)^5 at 295 K = 0.665825
largest drag-test relative error = 1.1e-06
prefactor C = 7.8688 microohm cm
rho_ph(77 K) = 0.2067 microohm cm
rho_ph(77 K)/rho_ph(295 K) = 0.1216
upper limit of r = 8.223
rho_ph(77 K) by linear law = 0.4437 microohm cm
rho_ph(77 K) by T^5 law = 0.7898 microohm cm
rho0 by linear law = -0.0848 microohm cm
rho0 by T^5 law = -0.5298 microohm cm
INFERRED rho0 = 0.2199 microohm cm = 2.199 nanoohm m
deposit rho(77 K) = 0.4266 microohm cm
deposit rho(295 K) = 1.9199 microohm cm
rho(295 K)/rho0 = 8.730
d rho0/dr = -0.1219 microohm cm
d rho0/d rho_ph(77 K) = -1.2857
shift, Theta -10 K = -0.0111 microohm cm
shift, Theta +10 K = +0.0108 microohm cm
shift, cold bath +0.5 K = -0.0042 microohm cm
shift, anchor +0.02 microohm cm = +0.0026 microohm cm
shift, r +1 percent = -0.0054 microohm cm
film thickness = 1000 nm
copper lattice constant = 0.361 nm
rho times mean free path = 65.73 microohm cm nm
mean free path at 77 K = 154.1 nm
surface part of film residual = 0.0279 microohm cm
shift, diffuse surfaces = +0.0013 microohm cm
two-group anisotropy a = 0.3
two-group excess at 77 K = 0.0101 microohm cm
shift, two groups = -0.0078 microohm cm
mean expansion Cu, Si = 14, 1 ppm/K
Poisson ratio 0.34; Young modulus 120 GPa
Gruneisen parameter = 2.0
elastic mismatch strain = 0.283 percent
elastic film stress at 77 K = 515 MPa
thickness contraction = 0.597 percent
elastic volume dilation = 0.275 percent
d ln rho_ph/d ln V at 77 K = 6.88
shift, film thinning and elastic dilation = -0.0083 microohm cm
success
```
